**Poisson ratio of a rippled membrane in the self-consistent screening approximation**

The program studies ν = (ν₀ − sY)/(1 + 3sY), where ν₀ and Y are the microscopic Poisson ratio and 2D Young modulus, and s is the compliance released by flattening thermal ripples. It solves the screening equations for the renormalized bending rigidity κ(k) on a logarithmic grid, with and without tension. It asserts that the formula agrees with strains computed under a small uniaxial pull at frozen κ(k), and that the exponent η and the tension power of s agree with their analytic values within stated tolerances. Direct integration also confirms two closed forms for the tensionless bubble at finite wave vector. For rough graphene-like parameters and ν₀ = 0.16, the output shows ν at frozen κ(k) falling from 0.12 at 1 N/m to −0.32 at 10⁻⁶ N/m, with a sign change near 0.12 N/m. The limit −1/3 belongs to the bare-vertex response to a pull small against the isotropic tension. Letting κ(k) follow the stress changes the bulk ripple compliance by a factor of about 0.9 at 10⁻⁵ N/m. The program does not compute the matching shear factor, but linearizing the same screening equations gives about 1.36, which moves the Poisson ratio of the ripple part to about −0.13.

## Numerical verification

```python
"""Poisson ratio of a thermally fluctuating membrane in the
self-consistent screening approximation (SCSA).

Result under test:  nu = (nu0 - s*Y) / (1 + 3*s*Y)  ->  -1/3,
  s = (kT/16) * integral d2k/(2 pi)^2  k^4 / E(k)^2,
  E(k) = kappa(k) k^4 + tension k^2.
nu0, Y : microscopic Poisson ratio and 2D Young modulus
kappa(k) : bending rigidity renormalized by the SCSA
eta : exponent in kappa(k) ~ k^(-eta) without tension
The bubble has bare vertices: kappa(k) is frozen when stress is varied.
Internal units: nm and eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma

# ---------- inputs: rough values in the regime of suspended graphene
temperature = 300.0                       # K
kappa0 = 1.2                              # eV
young_si = 340.0                          # N/m
lattice_nm = 0.246                        # nm
substrate_si = 1.0e20                     # N/m^3, adhesion spring
to_ev_nm2 = 1e-18 / const.e               # N/m -> eV/nm^2
kT = const.k * temperature / const.e
young = young_si * to_ev_nm2
q_thermal = np.sqrt(3 * kT * young / (16 * np.pi * kappa0**2))
eta_exact = 4 / (1 + np.sqrt(15))

# ---------- logarithmic grid and geometric kernel
n = 150
logk = np.linspace(np.log(1e-7), np.log(30.0), n)
k = np.exp(logk)
h = logk[1] - logk[0]
n_angle = 80
phi = (np.arange(n_angle) + 0.5) * np.pi / n_angle
rows = np.arange(n)[:, None] * n
kernel = np.empty((n, n, n))
for i in range(n):
    p = k[:, None]
    q2 = (k[i] - p)**2 + 4 * k[i] * p * np.sin(phi / 2)**2
    weight = (2 * h * (np.pi / n_angle) / (4 * np.pi**2)
              * p**6 * np.sin(phi)**4 / q2**2)
    place = np.clip((0.5 * np.log(q2) - logk[0]) / h, 0, n - 1 - 1e-9)
    left = place.astype(int)
    frac = place - left
    flat = (rows + left).ravel()
    kernel[i] = (
        np.bincount(flat, (weight * (1 - frac)).ravel(), n * n)
        + np.bincount(flat + 1, (weight * frac).ravel(), n * n)
    ).reshape(n, n)


def scsa_step(x, tension, want_jacobian):
    """Residual log(kappa) - log(kappa from SCSA), and its Jacobian."""
    kap = np.exp(x)
    energy = kap * k**4 + tension * k**2
    inv = 1 / energy
    f = k**4 / energy
    loop = np.matmul(inv, kernel)
    bubble = 0.5 * kT * loop @ f
    y_screened = young / (1 + young * bubble)
    new = kappa0 + kT * loop @ y_screened
    residual = x - np.log(new)
    if not want_jacobian:
        return residual, None
    d_inv = -inv * f * kap
    d_f = -f**2 * kap
    d_bubble = 0.5 * kT * (np.matmul(kernel, f) * d_inv + loop * d_f)
    d_y = -(y_screened**2)[:, None] * d_bubble
    d_new = kT * (np.matmul(kernel, y_screened) * d_inv + loop @ d_y)
    return residual, np.eye(n) - d_new / new[:, None]


def solve_scsa(tension, start):
    x = start.copy()
    for _ in range(15):
        x = x - scsa_step(x, tension, False)[0]
    for _ in range(60):
        residual, jac = scsa_step(x, tension, True)
        if np.max(np.abs(residual)) < 1e-10:
            break
        x = x - np.clip(np.linalg.solve(jac, residual), -1, 1)
    residual = scsa_step(x, tension, False)[0]
    assert np.max(np.abs(residual)) < 1e-8
    return x


def energy_of(x, tension):
    return np.exp(x) * k**4 + tension * k**2


def s_of(energy):
    return kT / 16 * np.sum(h * k**2 / (2 * np.pi) * k**4 / energy**2)


def hidden_strain(energy):
    """Trace of the mean of (1/2) grad h grad h."""
    return 0.5 * kT * np.sum(h * k**2 / (2 * np.pi) * k**2 / energy)


def nu_formula(nu0, s):
    return (nu0 - s * young) / (1 + 3 * s * young)


def nu_from_strains(nu0, energy, step):
    """Pull along x by +-step and measure both strains."""
    angle = 2 * np.pi * (np.arange(64) + 0.5) / 64
    c2, s2 = np.cos(angle)**2, np.sin(angle)**2
    strain = []
    for pull in (step, -step):
        e = energy[:, None] + pull * k[:, None]**2 * c2
        measure = 0.5 * kT * h * k**4 / (2 * np.pi)
        a_xx = np.sum(measure * np.mean(c2 / e, axis=1))
        a_yy = np.sum(measure * np.mean(s2 / e, axis=1))
        strain.append((pull / young - a_xx, -nu0 * pull / young - a_yy))
    return -(strain[0][1] - strain[1][1]) / (strain[0][0] - strain[1][0])


# ---------- zero tension: exponent of the bending rigidity
guess = np.log(kappa0 * (1 + (q_thermal / k)**0.8))
x_free = solve_scsa(0.0, guess)
window = (k > 3e-6) & (k < 1e-4)
eta_grid = -np.polyfit(logk[window], x_free[window], 1)[0]
assert abs(eta_grid - eta_exact) < 0.03   # slow corrections to scaling

# ---------- membrane under small isotropic tension
tensions_si = np.array([1e-6, 1e-5, 1e-4, 1e-3, 1e-2, 1e-1, 1.0])
nu0_list = [0.05, 0.16, 0.30, 0.45]
s_list, length_list, slope_list = [], [], []
x = x_free
for t_si in tensions_si:
    t = t_si * to_ev_nm2
    x = solve_scsa(t, x)
    if t_si == 1e-5:
        x_low = x.copy()
    e = energy_of(x, t)
    s = s_of(e)
    s_list.append(s)
    slope_list.append(2 * hidden_strain(e))
    k_cross = np.exp(np.interp(np.log(t), x + 2 * logk, logk))
    length_list.append(2 * np.pi / k_cross)
    for nu0 in nu0_list + [-0.6]:
        direct = nu_from_strains(nu0, e, 1e-3 * t)
        assert abs(direct - nu_formula(nu0, s)) < 1e-5
s_list = np.array(s_list)
s_power = -np.log(s_list[1] / s_list[0]) / np.log(10.0)
s_power_exact = (2 - 2 * eta_exact) / (2 - eta_exact)
assert abs(s_power - s_power_exact) < 0.04
spread = [nu_formula(0.45, s) - nu_formula(0.05, s) for s in s_list]
assert np.all(np.diff(spread) > 0)        # memory of nu0 fades
zero_tension = np.exp(np.interp(-np.log(0.16),
                      -np.log(s_list * young), np.log(tensions_si)))

# ---------- response of kappa(k) to stress, left out of the bubble
t = 1e-5 * to_ev_nm2
hidden = []
for factor in (1.02, 0.98):
    xx = solve_scsa(t * factor, x_low)
    hidden.append(hidden_strain(energy_of(xx, t * factor)))
dressed = -(hidden[0] - hidden[1]) / (0.04 * t)
bulk_ratio = dressed / (8 * s_of(energy_of(x_low, t)))
assert bulk_ratio > 0


# ---------- bubble at finite wave vector q = 1, no tension
def bubble_components(eta):
    g, w = np.polynomial.legendre.leggauss(300)
    ga, wa = np.polynomial.legendre.leggauss(200)
    low, mid, top = -40.0, np.log(0.5), 8.5
    t1 = low + (mid - low) * (g + 1) / 2
    u = top * (g + 1) / 2
    t_all = np.concatenate([t1, mid + u**2])
    w_all = np.concatenate([w * (mid - low) / 2, w * top / 2 * 2 * u])
    r = np.exp(t_all)[:, None]
    start = np.arccos(np.minimum(1.0, 0.5 / r))
    ang = start + (np.pi - start) * (ga + 1) / 2
    kl, kt = r * np.cos(ang), r * np.sin(ang)
    p2 = (1 - kl)**2 + kt**2
    base = (4 * w_all[:, None] * wa * (np.pi - start) / 2
            * r**2 * r**(eta - 4) * p2**((eta - 4) / 2))
    transverse = np.sum(base * kt**4)
    shear = np.sum(base * kt**2 * (1 - 2 * kl)**2 / 4)
    return transverse, shear


for eta in (0.6, eta_exact):
    transverse, shear = bubble_components(eta)
    a = 2 - eta / 2
    closed = (0.75 * np.pi * gamma(3 - a)**2 * gamma(2 * a - 3)
              / (gamma(a)**2 * gamma(6 - 2 * a)))
    assert abs(transverse / closed - 1) < 1e-5
    assert abs(shear / transverse - (2 - eta) / (3 * eta)) < 1e-5
shear_ratio = shear / transverse

# ---------- periodic square without tension: discrete soft modes
radius = 600
m = np.arange(-radius, radius + 1.0)
mx2, my2 = m[:, None]**2, m[None, :]**2
r2 = mx2 + my2
r2[radius, radius] = np.inf
mode = np.where(r2 <= radius**2, r2**(eta_exact - 4), 0.0)
tail = 2 * np.pi * radius**(2 * eta_exact - 2) / (2 - 2 * eta_exact)
along = np.sum(mode * mx2**2) + 3 * tail / 8
across = np.sum(mode * mx2 * my2) + tail / 8
nu_square = -across / along
assert nu_square > -1 / 3 + 0.01

# ---------- sizes of neglected effects
cell_area = np.sqrt(3) / 2 * (lattice_nm * 1e-9)**2
density = 2 * 12 * const.atomic_mass / cell_area
omega = np.sqrt(kappa0 * const.e / density) * (q_thermal * 1e9)**2
quantum_mev = const.hbar * omega / const.e * 1e3
assert quantum_mev < 0.2 * kT * 1e3
spring = substrate_si * 1e-36 / const.e   # eV/nm^4
integral = quad(lambda y: y**5 / (kappa0 * y**4 + spring)**2,
                0, np.inf)[0]
s_supported = kT / (32 * np.pi) * integral
s_closed = kT / (256 * kappa0**1.5 * spring**0.5)
assert abs(s_supported / s_closed - 1) < 1e-6

# ---------- output
print("Rough parameters, regime of suspended graphene")
print(f"temperature = {temperature:.0f} K, kT = {kT*1e3:.2f} meV")
print(f"bending rigidity = {kappa0:.2f} eV")
print(f"Young modulus = {young_si:.0f} N/m = {young:.0f} eV/nm^2")
print(f"thermal wave number = {q_thermal:.3f} 1/nm")
print(f"thermal length 2 pi/q = {2*np.pi/q_thermal:.2f} nm")
print(f"grid: {k[0]:.0e} to {k[-1]:.0f} 1/nm, {n} points")
print(f"eta, analytic SCSA = {eta_exact:.4f}")
print(f"eta, numerical SCSA slope = {eta_grid:.4f}")
print(f"tension power of s, analytic = {s_power_exact:.4f}")
print(f"tension power of s, numerical = {s_power:.4f}")
print("tension (N/m) | s*Y | crossover length (nm)")
for t_si, s, length in zip(tensions_si, s_list, length_list):
    print(f"  {t_si:.0e} | {s*young:.4f} | {length:.4g}")
print("Poisson ratio for nu0 =", ", ".join(f"{v:.2f}" for v in nu0_list))
for t_si, s in zip(tensions_si, s_list):
    values = "  ".join(f"{nu_formula(v, s):+.4f}" for v in nu0_list)
    print(f"  {t_si:.0e} N/m: {values}")
print(f"nu = 0 for nu0 = 0.16 at tension = {zero_tension:.3f} N/m")
print(f"limit of nu for s*Y to infinity = {nu_formula(0.16, 1e12):.4f}")
print(f"dressed/bare bulk compliance, 1e-5 N/m = {bulk_ratio:.3f}")
print(f"finite-q bubble, shear/transverse = {shear_ratio:.4f}")
print(f"nu of tensionless periodic square, along edge = {nu_square:.3f}")
print(f"areal density = {density:.2e} kg/m^2")
print(f"bending quantum at thermal wave number = {quantum_mev:.3f} meV")
print(f"mean square slope at 1e-3 N/m = {slope_list[3]:.4f}")
print(f"substrate spring (rough) = {substrate_si:.0e} N/m^3")
print(f"s*Y on substrate = {s_supported*young:.5f}")
print(f"nu on substrate, nu0 = 0.16: {nu_formula(0.16, s_supported):.4f}")
print("every check passed")
```

It prints:

```
Rough parameters, regime of suspended graphene
temperature = 300 K, kT = 25.85 meV
bending rigidity = 1.20 eV
Young modulus = 340 N/m = 2122 eV/nm^2
thermal wave number = 1.508 1/nm
thermal length 2 pi/q = 4.17 nm
grid: 1e-07 to 30 1/nm, 150 points
eta, analytic SCSA = 0.8209
eta, numerical SCSA slope = 0.8209
tension power of s, analytic = 0.3039
tension power of s, numerical = 0.3136
tension (N/m) | s*Y | crossover length (nm)
  1e-06 | 15.1037 | 2.607e+05
  1e-05 | 7.3372 | 3.698e+04
  1e-04 | 3.4786 | 5246
  1e-03 | 1.5636 | 743.7
  1e-02 | 0.6215 | 105.1
  1e-01 | 0.1847 | 15.19
  1e+00 | 0.0318 | 3.041
Poisson ratio for nu0 = 0.05, 0.16, 0.30, 0.45
  1e-06 N/m: -0.3251  -0.3227  -0.3197  -0.3164
  1e-05 N/m: -0.3167  -0.3119  -0.3058  -0.2993
  1e-04 N/m: -0.2998  -0.2902  -0.2780  -0.2648
  1e-03 N/m: -0.2660  -0.2466  -0.2220  -0.1957
  1e-02 N/m: -0.1995  -0.1611  -0.1122  -0.0599
  1e-01 N/m: -0.0867  -0.0159  +0.0742  +0.1707
  1e+00 N/m: +0.0167  +0.1171  +0.2449  +0.3819
nu = 0 for nu0 = 0.16 at tension = 0.121 N/m
limit of nu for s*Y to infinity = -0.3333
dressed/bare bulk compliance, 1e-5 N/m = 0.891
finite-q bubble, shear/transverse = 0.4788
nu of tensionless periodic square, along edge = -0.278
areal density = 7.60e-07 kg/m^2
bending quantum at thermal wave number = 0.753 meV
mean square slope at 1e-3 N/m = 0.0127
substrate spring (rough) = 1e+20 N/m^3
s*Y on substrate = 0.00653
nu on substrate, nu0 = 0.16: 0.1505
every check passed
```
